# Kaptein's Sign Rules for Radical-Pair Nuclear Polarization and Their Limits: a numerical check

```python
"""Kaptein's sign rules for a radical pair (a,b) with two protons.
Result under test: with singlet recombination rate kS and escape rate ke, the
recombination yield for nuclear state (m1,m2) is
   Phi = pS*kS/(kS+ke) + C*q^2/(q^2+kappa^2),  q = x + 2*a*m1 + 2*b*m2,
and the net (N1,N2) and multiplet (M) combinations have the signs
   net_i = mu*eps*dg_i*A_i          (+ absorption, - emission)
   mult  = mu*eps*A1*A2*J*sigma     (+ E/A, - A/E, high-frequency line first)
under stated conditions.  With the protons in different radicals (sigma=-1) the
multiplet pattern applies to recombination only: separate escape products do
not keep the correlation.  x: electron Larmor difference; a,b: half hyperfine
couplings, sign reversed for a proton in radical b; pS,pT: initial weights of
S and T0; X: exchange (E_S-E_T=2X).  Rates and angular frequencies: 1e6 /s.
The reference side is the full 16-state spin dynamics, all triplets included.
"""
import numpy as np
from scipy.linalg import solve_sylvester, expm
from scipy.optimize import brentq
from scipy.constants import physical_constants, hbar, h, k as k_B, pi

mu_B = physical_constants["Bohr magneton"][0]
gamma_p = physical_constants["proton gyromag. ratio"][0]

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)


def embed(op, site, n):
    out = np.eye(1)
    for j in range(n):
        out = np.kron(out, op if j == site else np.eye(2))
    return out


# spin order: electron a, electron b, proton 1, proton 2
SPIN = [[embed(s, j, 4) for s in (sx, sy, sz)] for j in range(4)]


def dot(i, j):
    return sum(SPIN[i][c] @ SPIN[j][c] for c in range(3))


ONE = np.eye(16)
PS = ONE / 4 - dot(0, 1)
START = {"triplet": (ONE - PS) / 3, "singlet": PS, "F": ONE / 4}
WEIGHTS = {"triplet": (0, 1 / 3), "singlet": (1, 0), "F": (1 / 4, 1 / 4)}
MU = {"triplet": 1, "singlet": -1, "F": 1}

B0, g_mean = 2.0, 2.003
x_per_g = mu_B * B0 / hbar / 1e6
w_mean = g_mean * x_per_g
ratio_n = gamma_p * B0 / 1e6 / w_mean


def dynamics(x, A1, A2, site2, kS, ke, X, start, w=w_mean):
    """Time-integrated yields (recombination, escape) for ++,+-,-+,--.
    Proton 1 is in radical a; proton 2 is in radical site2 (0=a, 1=b)."""
    H = (w + x / 2) * SPIN[0][2] + (w - x / 2) * SPIN[1][2]
    H = H - ratio_n * w * (SPIN[2][2] + SPIN[3][2])
    H = H + A1 * dot(0, 2) + A2 * dot(site2, 3)
    H = H - X * (2 * dot(0, 1) + ONE / 2)
    K = 1j * H + kS / 2 * PS + ke / 2 * ONE
    R = solve_sylvester(K, K.conj().T, START[start].astype(complex))
    rec = kS * np.diag(PS @ R).real.reshape(4, 4).sum(axis=0)
    esc = ke * np.diag(R).real.reshape(4, 4).sum(axis=0)
    return rec, esc


def combos(Y):
    return np.array([Y[0] + Y[1] - Y[2] - Y[3],
                     Y[0] - Y[1] + Y[2] - Y[3],
                     Y[0] - Y[1] - Y[2] + Y[3]])


def kappa_sq(kS, ke, X):
    return ke * (kS + ke) * (1 + (2 * X / (kS / 2 + ke)) ** 2)


def closed(x, A1, A2, site2, kS, ke, X, start):
    """Derived yields and derived factorized N1, N2, M (recombination)."""
    a, b = A1 / 2, (A2 / 2 if site2 == 0 else -A2 / 2)
    pS, pT = WEIGHTS[start]
    k2 = kappa_sq(kS, ke, X)
    C = kS * (pT * (kS + ke) - pS * ke) / ((kS + ke) * (kS + 2 * ke))
    q = np.array([x + a + b, x + a - b, x - a + b, x - a - b])
    Y = pS * kS / (kS + ke) + C * q**2 / (q**2 + k2)
    Dp = ((a + b)**2 + k2 - x**2)**2 + 4 * k2 * x**2
    Dm = ((a - b)**2 + k2 - x**2)**2 + 4 * k2 * x**2

    def R(u, v):
        return ((u*u - v*v + k2 - x*x)**2 + 4*v*v*(u*u - v*v)
                + 4*k2*x*x)

    s = x * x + k2
    T = (s + (a + b)**2) * (s + (a - b)**2) - 4 * x * x * s
    pref = 8 * C * k2 / (Dp * Dm)
    return Y, pref * np.array([x*a*R(a, b), x*b*R(b, a), a*b*T])


def rules(start, eps, x, A1, A2, site2):
    """Kaptein signs for N1, N2 and for the multiplet effect with J>0."""
    sigma = 1 if site2 == 0 else -1
    m = MU[start] * eps
    return np.sign([m * x * A1, m * sigma * x * A2, m * sigma * A1 * A2])


# ---- random scan close to the secular limit (very large Larmor frequency)
# escape signs mirror the recombination signs, so half of each count is not
# separate evidence
rng = np.random.default_rng(7)
n_net = n_mult = bad_net = bad_mult = 0
worst = 0.0
floor = 2e-5   # remaining non-secular shifts are of this order or below
for trial in range(400):
    x = rng.uniform(-800, 800)
    A1, A2 = 2*pi*rng.uniform(10, 80, 2) * rng.choice([-1, 1], 2)
    site2 = int(rng.integers(2))
    kS = 10**rng.uniform(1.7, 3.3)
    ke = 10**rng.uniform(1.3, 2.7)
    X = rng.uniform(-300, 300) * rng.integers(2)
    start = ["triplet", "singlet", "F"][trial % 3]
    rec, esc = dynamics(x, A1, A2, site2, kS, ke, X, start, 1000*w_mean)
    Y, NM = closed(x, A1, A2, site2, kS, ke, X, start)
    worst = max(worst, np.abs(rec - Y).max(), np.abs(combos(rec) - NM).max())
    k2 = kappa_sq(kS, ke, X)
    sure = [abs(A1) >= abs(A2) or k2 >= 3 * A2**2 / 4,
            abs(A2) >= abs(A1) or k2 >= 3 * A1**2 / 4,
            k2 >= 3 * x**2]
    for eps, Yd in ((1, rec), (-1, esc)):
        got = combos(Yd)
        want = rules(start, eps, x, A1, A2, site2)
        for j in range(3):
            if abs(got[j]) < floor:
                continue
            ok = np.sign(got[j]) == want[j]
            if sure[j]:
                assert ok, (trial, j, got, want)
                n_net += j < 2
                n_mult += j == 2
            elif not ok:
                bad_net += j < 2
                bad_mult += j == 2
assert worst < floor, worst
assert n_net > 100 and n_mult > 50

# ---- worked example
dg, A1, A2 = 0.001, -2*pi*40, 2*pi*60
kS, ke = 1000.0, 200.0
x = dg * x_per_g
kap = np.sqrt(kappa_sq(kS, ke, 0))
print(f"field B = {B0:.1f} T, mean g = {g_mean:.3f}, delta g = {dg:.4f}")
print(f"A1/2pi = {A1/2/pi:.0f} MHz, A2/2pi = {A2/2/pi:.0f} MHz")
print(f"kS = {kS*1e6:.1e} 1/s, ke = {ke*1e6:.1e} 1/s, exchange X = 0")
print(f"x = {x:.2f}, a = {A1/2:.2f}, b = {A2/2:.2f} (1e6 rad/s)")
print(f"kappa = {kap:.2f}, kappa/sqrt3 = {kap/np.sqrt(3):.2f} (1e6 rad/s)")
q = np.array([x + (A1+A2)/2, x + (A1-A2)/2, x - (A1-A2)/2, x - (A1+A2)/2])
rec, esc = dynamics(x, A1, A2, 0, kS, ke, 0, "triplet")
Y, NM = closed(x, A1, A2, 0, kS, ke, 0, "triplet")
print("state (m1 m2): q (1e6 rad/s), full yield %, formula yield %")
for name, qq, u, v in zip(("++", "+-", "-+", "--"), q, rec, Y):
    print(f"  {name}: {qq:8.2f} {100*u:8.3f} {100*v:8.3f}")
print("formula N1, N2, M (%):", *[f"{100*v:.3f}" for v in NM])

# deviation from the secular formula must fall as 1/field at fixed x
rec10, _ = dynamics(x, A1, A2, 0, kS, ke, 0, "triplet", 10 * w_mean)
dev1, dev10 = np.abs(rec - Y).max(), np.abs(rec10 - Y).max()
assert dev1 < 2e-4 and dev10 < dev1 / 5
print(f"largest yield deviation: {100*dev1:.5f} %; at 10x Larmor"
      f" frequency, same x: {100*dev10:.6f} %")

cases = [
    ("triplet, recomb.", "triplet", 1, 0, dg, kS, ke, (1, 1, 1)),
    ("singlet, recomb.", "singlet", 1, 0, dg, kS, ke, (1, 1, 1)),
    ("F pair, recomb.", "F", 1, 0, dg, kS, ke, (1, 1, 1)),
    ("triplet, escape", "triplet", -1, 0, dg, kS, ke, (1, 1, 1)),
    ("protons in a and b", "triplet", 1, 1, dg, kS, ke, (1, 1, 1)),
    ("delta g = 0", "triplet", 1, 0, 0.0, kS, ke, (1, 1, 1)),
    ("delta g = 0.005", "triplet", 1, 0, 0.005, kS, ke, (1, 1, 0)),
    ("slow, dg = 0.0005", "triplet", 1, 0, 0.0005, 100., 20., (0, 1, 1)),
]
print("slow pair: kS = %.1e 1/s, ke = %.1e 1/s, kappa = %.2f 1e6 rad/s"
      % (cases[-1][5]*1e6, cases[-1][6]*1e6,
         np.sqrt(kappa_sq(cases[-1][5], cases[-1][6], 0))))
print("case: full-dynamics N1 N2 M (%) | rule signs N1 N2 M")
for name, start, eps, site2, g_diff, ks, kesc, expected in cases:
    xx = g_diff * x_per_g
    pair = dynamics(xx, A1, A2, site2, ks, kesc, 0, start)
    got = combos(pair[0] if eps == 1 else pair[1])
    form = eps * closed(xx, A1, A2, site2, ks, kesc, 0, start)[1]
    # second-order hyperfine shifts at 2 T limit the agreement
    assert np.abs(got - form).max() < 2e-3, (name, got, form)
    want = rules(start, eps, xx, A1, A2, site2)
    for j in range(3):
        if want[j] == 0:
            assert abs(got[j]) < 1e-3
        else:
            assert (np.sign(got[j]) == want[j]) == bool(expected[j]), name
    signs = " ".join("+" if s > 0 else "-" if s < 0 else "0" for s in want)
    print(f"  {name:19s}" + "".join(f"{100*v:8.2f}" for v in got)
          + " | " + signs)

# ---- delta g at which the multiplet effect reverses
a, b = A1 / 2, A2 / 2
lin = 2 * (a*a + b*b - kap**2)
const = (kap**2 + a*a + b*b)**2 - 4*a*a*b*b
dg_formula = np.sqrt((lin + np.sqrt(lin**2 + 12*const)) / 6) / x_per_g
dg_full = brentq(lambda g: combos(dynamics(
    g*x_per_g, A1, A2, 0, kS, ke, 0, "triplet")[0])[2], 5e-4, 5e-3)
assert abs(dg_full / dg_formula - 1) < 5e-3
print(f"multiplet reversal at delta g = {dg_full:.6f} (full),"
      f" {dg_formula:.6f} (formula)")

# ---- spectrum of the diamagnetic product
I1 = [embed(s, 0, 2) for s in (sx, sy, sz)]
I2 = [embed(s, 1, 2) for s in (sx, sy, sz)]
nu0 = gamma_p * B0 / (2 * pi)
offset = 200.0


def spectrum(pop, J, theta):
    """Lines (offset in Hz, intensity/sin(theta)), high frequency first.
    Assumes that the zero-quantum coherence between +- and -+ has averaged
    out before the pulse."""
    H = -(nu0 + offset) * I1[2] - (nu0 - offset) * I2[2]
    H = H + J * sum(u @ v for u, v in zip(I1, I2))
    E, V = np.linalg.eigh(H)
    P = (np.abs(V)**2).T @ pop
    rho = V @ np.diag(P) @ V.conj().T
    U = expm(-1j * theta * (I1[1] + I2[1]))
    rho = V.conj().T @ U @ rho @ U.conj().T @ V
    Ix = V.conj().T @ (I1[0] + I2[0]) @ V
    lines = []
    for i in range(4):
        for f in range(i + 1, 4):
            gap = E[f] - E[i]
            if 0.5 * nu0 < gap < 1.5 * nu0:
                amp = 4 * (rho[i, f] * Ix[f, i]).real / np.sin(theta)
                lines.append((gap - nu0, amp))
    return sorted(lines, reverse=True)


J12, small = 8.0, 0.1
rec0, _ = dynamics(0.0, A1, A2, 0, kS, ke, 0, "triplet")
for pop in (rec, rec0):
    N1, N2, M = combos(pop)
    scale = max(abs(N1), abs(N2), abs(M))
    for J in (J12, -J12):
        s = np.sign(J)
        for theta in (small, pi/3, pi/2):
            c = np.cos(theta)
            want = np.array([N1 - s*c*M, N1 + s*c*M,
                             N2 - s*c*M, N2 + s*c*M]) / 2
            got = np.array([v for _, v in spectrum(pop, J, theta)])
            # J/(shift difference) = 2 % leaves a small roof effect
            assert len(got) == 4
            assert np.abs(got - want).max() < 0.05 * scale
# pure multiplet case: A1*A2<0, triplet, recombination, J>0 -> A/E
pure = [v for _, v in spectrum(rec0, J12, small)]
assert pure[0] > 0 > pure[1] and pure[2] > 0 > pure[3]
flip = [v for _, v in spectrum(rec0, -J12, small)]
assert flip[0] < 0 < flip[1] and flip[2] < 0 < flip[3]

print(f"proton frequency {nu0/1e6:.3f} MHz, shifts +-{offset:.0f} Hz,"
      f" J = {J12:.0f} Hz")
print(f"flip angle {np.degrees(small):.2f} deg; line intensities in %:")
main_lines = spectrum(rec, J12, small)
right_lines = spectrum(rec, J12, pi/2)
print("offset (Hz): delta g=0.001, same at 90 deg, delta g=0")
for (f, v), (_, r), p in zip(main_lines, right_lines, pure):
    print(f"  {f:8.2f}: {100*v:8.3f} {100*r:8.3f} {100*p:8.3f}")

temp = 300.0
thermal = np.tanh(h * nu0 / (2 * k_B * temp))
pol = combos(rec)[:2] / rec.sum()
print(f"thermal proton polarization at {temp:.0f} K: {thermal:.3e}")
for j in range(2):
    print(f"proton {j+1}: polarization {100*pol[j]:.2f} %,"
          f" enhancement {pol[j]/thermal:.0f}")
print(f"scan: {n_net} net and {n_mult} multiplet signs as predicted")
print(f"outside the sufficient conditions: {bad_net} net and"
      f" {bad_mult} multiplet reversals")
print(f"scan: largest formula deviation {worst:.1e} (yield fraction)")
print("tests ok")
```

Running it gives:

```
field B = 2.0 T, mean g = 2.003, delta g = 0.0010
A1/2pi = -40 MHz, A2/2pi = 60 MHz
kS = 1.0e+09 1/s, ke = 2.0e+08 1/s, exchange X = 0
x = 175.88, a = -125.66, b = 188.50 (1e6 rad/s)
kappa = 489.90, kappa/sqrt3 = 282.84 (1e6 rad/s)
state (m1 m2): q (1e6 rad/s), full yield %, formula yield %
  ++:   238.71    4.573    4.568
  +-:  -138.28    1.754    1.757
  -+:   490.04   11.912   11.908
  --:   113.05    1.207    1.204
formula N1, N2, M (%): -6.787 13.516 -7.893
largest yield deviation: 0.00454 %; at 10x Larmor frequency, same x: 0.000450 %
slow pair: kS = 1.0e+08 1/s, ke = 2.0e+07 1/s, kappa = 48.99 1e6 rad/s
case: full-dynamics N1 N2 M (%) | rule signs N1 N2 M
  triplet, recomb.      -6.79   13.52   -7.89 | - + -
  singlet, recomb.       3.40   -6.76    3.94 | + - +
  F pair, recomb.       -4.25    8.45   -4.93 | - + -
  triplet, escape        6.79  -13.52    7.89 | + - +
  protons in a and b    -6.78  -13.51    7.90 | - - +
  delta g = 0           -0.01    0.01  -13.11 | 0 0 -
  delta g = 0.005       -5.54    8.01    2.28 | - + -
  slow, dg = 0.0005     15.82   17.26  -19.66 | - + -
multiplet reversal at delta g = 0.001924 (full), 0.001925 (formula)
proton frequency 85.155 MHz, shifts +-200 Hz, J = 8 Hz
flip angle 5.73 deg; line intensities in %:
offset (Hz): delta g=0.001, same at 90 deg, delta g=0
    204.04:    0.517   -3.427    6.387
    196.04:   -7.464   -3.359   -6.653
   -196.04:   10.897    6.793    6.657
   -204.04:    2.782    6.726   -6.383
thermal proton polarization at 300 K: 6.811e-06
proton 1: polarization -34.93 %, enhancement -51281
proton 2: polarization 69.55 %, enhancement 102113
scan: 1210 net and 192 multiplet signs as predicted
outside the sufficient conditions: 48 net and 534 multiplet reversals
scan: largest formula deviation 5.6e-07 (yield fraction)
tests ok
```
